**Sidewall irradiance in a long trench under Lambertian emission**

The program tests $E(z)/E_0=\tfrac12[1-z/\sqrt{z^2+w^2}]$, where $E$ is the irradiance of a black vertical wall at depth $z$, $w$ is the trench width and $E_0$ is the open-surface irradiance. It asserts agreement with a numerical integral over the opening at four depths, and with randomly traced rays at $z=2w$. Both the formula and the area integral give 5.2786 percent there; the random rays give 5.27 percent. Further assertions cover the shallow and deep limits, the share of light reaching the floor, and the ratio for a thin emitting slab, which is 3.551 percent at $z=2w$. For smooth walls of index $1.5+0.3i$, the sum over reflections at the same depth gives 6.609 percent and ray tracing gives 6.60 percent. A scalar diffraction estimate is asserted to approach the ray result when the trench is 200 wavelengths wide; at the example's 7.66 wavelengths it gives 5.280 percent. The output also lists the irradiance, photon flux and fluence for the numerical example.

## Check in Python

```python
# Result under test: a long trench of width w with black vertical walls lies under
# a plasma of angle-independent radiance L. A wall point at depth z receives
#   E(z)/E0 = F(z) = (1/2) * (1 - z/sqrt(z^2 + w^2)),   E0 = pi*L (open surface),
# which is about 5.3 percent at z = 2w.
# Symbols: x across the trench, y along it, z downward; psi is the angle from the
# vertical in the cross-section; lengths inside functions are in units of w.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.special import hankel1, j0


def wall_ratio(depth):
    return 0.5 * (1 - depth / np.sqrt(depth**2 + 1))


def thin_slab_ratio(depth):
    return np.log(1 + 1 / depth**2) / (2 * np.pi)


def opening_integral(depth, half_length=np.inf):
    """Irradiance ratio from the definition: sum over elements of the opening."""
    def integrand(y, x):
        return x * depth / (np.pi * (x*x + y*y + depth*depth)**2)
    return 2 * dblquad(integrand, 0, 1, 0, half_length)[0]


def fresnel(cos_incidence, index):
    """Power reflectances for s and p polarization."""
    root = np.sqrt(index**2 - 1 + cos_incidence**2 + 0j)
    r_s = (cos_incidence - root) / (cos_incidence + root)
    r_p = (index**2 * cos_incidence - root) / (index**2 * cos_incidence + root)
    return abs(r_s)**2, abs(r_p)**2


def gauss(low, high, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    return (low + high)/2 + (high - low)/2*nodes, (high - low)/2*weights


def angular_flux(psi_low, psi_high, factor):
    """Wall flux / E0 from a band of psi; factor depends on (wall cos, vertical cos)."""
    t, wt = gauss(-np.pi/2, np.pi/2, 80)      # sin(t) is the y direction cosine
    p, wp = gauss(psi_low, psi_high, 60)
    T, P = np.meshgrid(t, p, indexing="ij")
    value = np.cos(T)**2 * np.sin(P) * factor(np.cos(T)*np.sin(P), np.cos(T)*np.cos(P))
    return wt @ value @ wp / np.pi


def reflected_sum(depth, index, absorbed=False, max_hits=40):
    """Sum over the number of earlier wall hits, specular parallel walls."""
    total = 0.0
    for hits in range(max_hits):
        def factor(cos_wall, cos_vertical, hits=hits):
            r_s, r_p = fresnel(cos_wall, index)
            a_s, a_p = (1 - r_s, 1 - r_p) if absorbed else (1, 1)
            return 0.5 * (a_s * r_s**hits + a_p * r_p**hits)
        total += angular_flux(np.arctan(hits/depth), np.arctan((hits+1)/depth), factor)
    return total


def diffraction_ratio(depth, width_over_wavelength, points):
    """Scalar aperture estimate for isotropic incoherent light on a slit."""
    k = 2 * np.pi * width_over_wavelength
    x, wx = gauss(0, 1, points)
    r = np.sqrt(x*x + depth*depth)
    separation = abs(x[:, None] - x[None, :])
    total = 0.0
    for t, wt in zip(*gauss(0, np.pi/2, 24)):
        kt = k * np.cos(t)                    # wave number in the cross-section
        field = 0.5j * kt * depth * hankel1(1, kt*r) / r * wx
        slope = 0.5j * kt * depth * kt * hankel1(2, kt*r) * x / r**2 * wx
        flux = -np.imag(np.conj(field) @ j0(kt*separation) @ slope) / k
        total += 2 * wt * np.cos(t) * flux
    return total


# Inputs: round parameters of a model case
width_nm, depth_nm, floor_nm, length_nm = 1000.0, 2000.0, 3000.0, 20000.0
photon_eV, open_flux, exposure_s = 9.5, 1e14, 60.0
index = 1.5 + 0.3j
depth, floor = depth_nm/width_nm, floor_nm/width_nm
ratio = wall_ratio(depth)

# Definition against closed form
open_over_L = 2*np.pi*quad(lambda a: np.cos(a)*np.sin(a), 0, np.pi/2)[0]
assert abs(open_over_L - np.pi) < 1e-10
for d in (0.5, 1.0, 2.0, 4.0):
    assert abs(opening_integral(d) - wall_ratio(d)) < 1e-6
strip = quad(lambda y: 1/(1.7**2 + y*y)**2, -np.inf, np.inf)[0]
assert abs(strip - np.pi/(2*1.7**3)) < 1e-8
area_value = opening_integral(depth)
assert round(100*area_value, 1) == 5.3
angle_value = angular_flux(0, np.arctan(1/depth), lambda a, b: 1.0)
assert abs(angle_value - ratio) < 1e-9
assert abs(opening_integral(30.0)*4*30.0**2 - 1) < 2e-3
assert abs(opening_integral(0.02) - 0.5) < 0.015

# Thin emitting slab, radiance proportional to 1/cos(theta)
thin_area = 2*dblquad(lambda y, x: x/(x*x + y*y + depth**2)**1.5,
                      0, 1, 0, np.inf)[0]/(2*np.pi)
assert abs(thin_area - thin_slab_ratio(depth)) < 1e-6

# Random rays entering the opening, followed from wall to wall
rng = np.random.default_rng(7)
rays = 2_000_000
cos_down = np.sqrt(1 - rng.random(rays))
side = np.sqrt(1 - cos_down**2)*np.cos(2*np.pi*rng.random(rays))
start = rng.random(rays)
run = np.where(side > 0, 1 - start, start)
drop_per_width = cos_down/np.maximum(abs(side), 1e-12)
level = run*drop_per_width
floor_share_mc = np.mean(level > floor)
wall_share = 1 + floor - np.sqrt(1 + floor**2)
assert abs(floor_share_mc - (1 - wall_share)) < 0.002
r_s, r_p = fresnel(abs(side), index)
weight_s, weight_p = np.ones(rays), np.ones(rays)
half_bin = 0.1
mc_black, mc_reflect = 0.0, 0.0
for hit in range(15):
    inside = abs(level - depth) < half_bin
    tally = 0.5*np.sum(weight_s[inside] + weight_p[inside])/(rays*4*half_bin)
    mc_reflect += tally
    if hit == 0:
        mc_black = tally
    weight_s *= r_s
    weight_p *= r_p
    level += drop_per_width
assert abs(mc_black/ratio - 1) < 0.03
with_reflection = reflected_sum(depth, index)
assert abs(mc_reflect/with_reflection - 1) < 0.03

# Absorbed instead of incident power
mu, wmu = gauss(0, 1, 100)
open_absorbed = np.sum(wmu*2*mu*(1 - 0.5*sum(fresnel(mu, index))))
wall_absorbed = reflected_sum(depth, index, absorbed=True)
direct_absorbed = angular_flux(0, np.arctan(1/depth),
                               lambda a, b: 1 - 0.5*sum(fresnel(a, index)))
assert direct_absorbed < ratio and wall_absorbed < with_reflection

# Floor echo, finite length, diffraction
floor_echo = angular_flux(0, np.arctan(1/(2*floor - depth)),
                          lambda a, b: 0.5*sum(fresnel(b, index)))
finite_length = opening_integral(depth, length_nm/width_nm/2)
wavelength_nm = const.h*const.c/(photon_eV*const.e)*1e9
short_wave = diffraction_ratio(depth, 200.0, 1200)
assert abs(short_wave/ratio - 1) < 0.04
diffracted = diffraction_ratio(depth, width_nm/wavelength_nm, 200)
diffracted_fine = diffraction_ratio(depth, width_nm/wavelength_nm, 300)
assert abs(diffracted/diffracted_fine - 1) < 1e-3

open_mW = open_flux*photon_eV*const.e*1e3
print(f"trench width: {width_nm:.0f} nm; point depth: {depth_nm:.0f} nm")
print(f"trench depth: {floor_nm:.0f} nm; trench length: {length_nm/1000:.0f} um")
print(f"photon energy: {photon_eV:.1f} eV; wavelength: {wavelength_nm:.1f} nm")
print(f"open photon flux: {open_flux:.2e} cm^-2 s^-1; exposure: {exposure_s:.0f} s")
print(f"limiting angle from vertical: {np.degrees(np.arctan(1/depth)):.2f} deg")
print(f"z/sqrt(z^2+w^2): {depth/np.sqrt(depth**2+1):.6f}")
print(f"wall/open ratio, formula: {100*ratio:.4f} percent")
print(f"wall/open ratio, area integral: {100*area_value:.4f} percent")
print(f"wall/open ratio, random rays: {100*mc_black:.2f} percent")
for d in (0.5, 1.0, 2.0, 3.0, 4.0):
    print(f"ratio at depth {d:.1f} widths: {100*wall_ratio(d):.3f} percent")
print(f"deep-limit estimate w^2/(4z^2): {100/(4*depth**2):.2f} percent")
print(f"share of entering light on both walls: {100*wall_share:.2f} percent")
print(f"share on floor, formula: {100*(1-wall_share):.2f} percent")
print(f"share on floor, random rays: {100*floor_share_mc:.2f} percent")
print(f"open irradiance: {open_mW:.4f} mW/cm2")
print(f"wall irradiance: {1000*open_mW*ratio:.3f} uW/cm2")
print(f"wall photon flux: {open_flux*ratio:.3e} cm^-2 s^-1")
print(f"open photon fluence: {open_flux*exposure_s:.2e} cm^-2")
print(f"wall photon fluence: {open_flux*exposure_s*ratio:.3e} cm^-2")
print(f"thin-slab emission ratio: {100*thin_slab_ratio(depth):.3f} percent")
print(f"model index: {index.real:.1f} + {index.imag:.1f}i")
print(f"reflectance at normal incidence: {100*fresnel(1.0, index)[0]:.2f} percent")
grazing = 0.5*sum(fresnel(np.sin(np.arctan(1/depth)), index))
print(f"reflectance at limiting angle, in plane: {100*grazing:.2f} percent")
print(f"ratio with wall reflections: {100*with_reflection:.3f} percent")
print(f"same, random rays: {100*mc_reflect:.2f} percent")
print(f"added by one floor reflection, no wall hits before: {100*floor_echo:.3f} percent of open")
print(f"absorbed share of open irradiance: {100*open_absorbed:.2f} percent")
print(f"absorbed wall/open, direct light: {100*direct_absorbed/open_absorbed:.3f} percent")
print(f"absorbed wall/open, with reflections: {100*wall_absorbed/open_absorbed:.3f} percent")
print(f"ratio for finite length, mid-trench: {100*finite_length:.4f} percent")
print(f"width/wavelength: {width_nm/wavelength_nm:.2f}")
print(f"Fresnel number w^2/(wavelength*z): {width_nm**2/(wavelength_nm*depth_nm):.2f}")
print(f"ratio with diffraction estimate: {100*diffracted:.3f} percent")
print(f"same estimate at width/wavelength 200: {100*short_wave:.3f} percent")
print("PASS")
```

Output:

```
trench width: 1000 nm; point depth: 2000 nm
trench depth: 3000 nm; trench length: 20 um
photon energy: 9.5 eV; wavelength: 130.5 nm
open photon flux: 1.00e+14 cm^-2 s^-1; exposure: 60 s
limiting angle from vertical: 26.57 deg
z/sqrt(z^2+w^2): 0.894427
wall/open ratio, formula: 5.2786 percent
wall/open ratio, area integral: 5.2786 percent
wall/open ratio, random rays: 5.27 percent
ratio at depth 0.5 widths: 27.639 percent
ratio at depth 1.0 widths: 14.645 percent
ratio at depth 2.0 widths: 5.279 percent
ratio at depth 3.0 widths: 2.566 percent
ratio at depth 4.0 widths: 1.493 percent
deep-limit estimate w^2/(4z^2): 6.25 percent
share of entering light on both walls: 83.77 percent
share on floor, formula: 16.23 percent
share on floor, random rays: 16.27 percent
open irradiance: 0.1522 mW/cm2
wall irradiance: 8.034 uW/cm2
wall photon flux: 5.279e+12 cm^-2 s^-1
open photon fluence: 6.00e+15 cm^-2
wall photon fluence: 3.167e+14 cm^-2
thin-slab emission ratio: 3.551 percent
model index: 1.5 + 0.3i
reflectance at normal incidence: 5.36 percent
reflectance at limiting angle, in plane: 13.22 percent
ratio with wall reflections: 6.609 percent
same, random rays: 6.60 percent
added by one floor reflection, no wall hits before: 0.100 percent of open
absorbed share of open irradiance: 89.01 percent
absorbed wall/open, direct light: 3.990 percent
absorbed wall/open, with reflections: 5.089 percent
ratio for finite length, mid-trench: 5.2585 percent
width/wavelength: 7.66
Fresnel number w^2/(wavelength*z): 3.83
ratio with diffraction estimate: 5.280 percent
same estimate at width/wavelength 200: 5.279 percent
PASS
```
